# Logarithmic derivatives, phase shifts and interior nodes for a square well: a numerical check

```python
# Result under test: for a square well (-V0 for r < A, zero outside) the
# logarithmic derivative D = u'/u at any r >= A fixes the phase shift,
# D = k cot(k r + delta) for l = 0, and wells with equal D(A) at one energy
# have proportional outer functions, whatever their number of inner nodes.
# Hartree atomic units, mass 1: u = r R, k = sqrt(2E), K = sqrt(2(E+V0)).
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

EV = physical_constants["Hartree energy in eV"][0]
A, E, V_FIRST = 2.0, 0.5, 0.5
E_SHIFTED = 0.6
R_START, R_END = 1e-4, 12.0
PI = np.pi


class Radial:
    """Numerical regular solution, scaled to u(A) = 1."""

    def __init__(self, depth, energy, l=0):
        def rhs(v):
            return lambda r, y: [y[1],
                                 (l*(l+1)/r**2 + 2*(v - energy))*y[0]]
        opts = dict(method="DOP853", rtol=1e-11, atol=1e-13,
                    dense_output=True)
        start = [R_START/(l + 1), 1.0]
        inner = solve_ivp(rhs(-depth), (R_START, A), start, **opts)
        end = inner.y[:, -1]
        outer = solve_ivp(rhs(0.0), (A, R_END), end, **opts)
        assert inner.success and outer.success
        self.inner, self.outer, self.scale = inner.sol, outer.sol, end[0]
        self.D = end[1]/end[0]

    def u(self, r):
        r = np.asarray(r, dtype=float)
        low = self.inner(np.clip(r, R_START, A).ravel())[0]
        high = self.outer(np.clip(r, A, R_END).ravel())[0]
        return np.where(r.ravel() <= A, low, high)/self.scale

    def log_derivative(self, r):
        value, slope = self.outer(r)
        return slope/value


def phase_gap(p, q):
    """Distance between two phases modulo pi."""
    return abs((p - q + PI/2) % PI - PI/2)


def well_phase(depth, energy):
    k, K = np.sqrt(2*energy), np.sqrt(2*(energy + depth))
    return (np.arctan(k/K*np.tan(K*A)) - k*A) % PI


def fitted_phase(sol, energy, l=0):
    """Phase shift read from the numerical function far outside."""
    k, r = np.sqrt(2*energy), np.linspace(5.0, R_END, 200)
    basis = np.column_stack([r*spherical_jn(l, k*r),
                             -r*spherical_yn(l, k*r)])
    c = np.linalg.lstsq(basis, sol.u(r), rcond=None)[0]
    return np.arctan2(c[1], c[0]) % PI


def bound_levels(depth):
    """Bound s levels from the matching condition K cot(K A) = -kappa."""
    x0, levels, m = A*np.sqrt(2*depth), [], 1
    while (m - 0.5)*PI < x0:
        x = brentq(lambda t: t*np.cos(t)
                   + np.sqrt(max(x0**2 - t**2, 0.0))*np.sin(t),
                   (m - 0.5)*PI, min(m*PI, x0))
        levels.append(x**2/(2*A**2) - depth)
        m += 1
    return np.array(levels)


def grid_levels(depth):
    """Bound s levels from diagonalization on a uniform grid."""
    h, n = 0.005, 8000
    i = np.arange(1, n)
    edge = round(A/h)
    v = np.where(i < edge, -depth, 0.0)
    v[edge - 1] = -depth/2
    return eigh_tridiagonal(1/h**2 + v, np.full(n - 2, -0.5/h**2),
                            eigvals_only=True, select="v",
                            select_range=(-depth, 0.0))


k = np.sqrt(2*E)
K_first = np.sqrt(2*(E + V_FIRST))
D_target = K_first/np.tan(K_first*A)

# One well per branch of x cot x = A D; the branch function must fall steadily.
depths = [V_FIRST]
for n in range(3):
    x = np.linspace(n*PI + 0.01, (n + 1)*PI - 0.01, 2000)
    assert np.all(np.diff(x/np.tan(x)) < 0)
    if n > 0:
        root = brentq(lambda t: t/np.tan(t) - A*D_target,
                      n*PI + 1e-6, (n + 1)*PI - 1e-6)
        depths.append(root**2/(2*A**2) - E)

sols = [Radial(v, E) for v in depths]
r_in = np.linspace(0.001, A - 0.001, 4000)
r_out = np.linspace(A, R_END, 500)
samples = np.array([0.5, 1.0, 1.5, 3.0, 5.0])

print(f"well radius a = {A:.1f} bohr, energy E = {E:.2f} hartree")
print(f"outer wave number k = {k:.4f} 1/bohr")
print(f"target D(a) = {D_target:.5f} 1/bohr, a*D(a) = {A*D_target:.5f}")

accumulated = []
for n, (v, sol) in enumerate(zip(depths, sols)):
    K = np.sqrt(2*(E + v))
    assert abs(sol.D - D_target) < 1e-6
    delta = well_phase(v, E)
    delta_fit = fitted_phase(sol, E)
    assert phase_gap(delta, delta_fit) < 1e-7
    for r in (A, 3.1, 4.7, 8.3):
        from_D = np.arctan2(1.0, sol.log_derivative(r)/k) - k*r
        assert phase_gap(from_D, delta_fit) < 1e-7

    values = sol.u(r_in)
    crossings = r_in[:-1][values[:-1]*values[1:] < 0]
    nodes = np.arange(1, n + 1)*PI/K
    assert len(crossings) == n
    assert np.allclose(crossings, nodes, atol=1e-3)

    path = solve_ivp(lambda r, d: 2*v/k*np.sin(k*r + d)**2, (0, A), [0.0],
                     method="DOP853", rtol=1e-11, atol=1e-13)
    accumulated.append(path.y[0, -1])
    assert abs(accumulated[n] - accumulated[0] - n*PI) < 1e-7

    norm = quad(lambda r: sol.u(r)[0]**2, R_START, A, limit=200)[0]
    step = 1e-3
    slope = (Radial(v, E + step).D - Radial(v, E - step).D)/(2*step)
    norm_formula = A/2 + D_target*(A*D_target - 1)/(2*K**2)
    assert abs(norm - norm_formula) < 1e-6
    assert abs(slope/(-2*norm) - 1) < 1e-3  # finite-difference error

    print(f"WELL with {n} inner nodes: V0 = {v:.5f} hartree"
          f" = {v*EV:.3f} eV")
    print(f"  K = {K:.5f} 1/bohr, K*a = {K*A:.5f} rad")
    print("  node radii (bohr):", " ".join(f"{q:.4f}" for q in nodes)
          or "none")
    print(f"  D(a) by integration = {sol.D:.5f} 1/bohr")
    print(f"  phase shift modulo pi: formula {delta:.5f},"
          f" from outer wave {delta_fit:.5f} rad")
    print(f"  accumulated phase shift = {accumulated[n]:.5f} rad")
    print(f"  inner norm N = {norm:.4f} bohr,"
          f" dD/dE = {slope:.3f} 1/(bohr hartree)")
    print("  u(r)/u(a) at r = 0.5 1 1.5 3 5 bohr:",
          " ".join(f"{q:.4f}" for q in sol.u(samples)))

# Outer functions coincide, inner ones do not; a fourth well is the control.
outer_gap = max(np.max(abs(s.u(r_out) - sols[0].u(r_out))) for s in sols[1:])
inner_gap = min(np.max(abs(s.u(r_in) - sols[0].u(r_in))) for s in sols[1:])
control_depth = 1.0
control = Radial(control_depth, E)
control_gap = np.max(abs(control.u(r_out) - sols[0].u(r_out)))
assert outer_gap < 1e-5 and inner_gap > 0.5
assert abs(control.D - D_target) > 0.1 and control_gap > 0.1
print("largest differences of u(r)/u(a) from the nodeless well:")
print(f"  outside, matched wells: below 1e-5 is {outer_gap < 1e-5}")
print(f"  inside, smaller of the two matched wells: {inner_gap:.3f}")
print(f"  control V0 = {control_depth:.1f} hartree:"
      f" D(a) = {control.D:.4f} 1/bohr, outside {control_gap:.3f}")

# The match is lost at another energy.
shifted = [fitted_phase(Radial(v, E_SHIFTED), E_SHIFTED) for v in depths]
for v, d in zip(depths, shifted):
    assert phase_gap(d, well_phase(v, E_SHIFTED)) < 1e-7
assert phase_gap(shifted[0], shifted[1]) > 0.01
print(f"phase shifts modulo pi at E = {E_SHIFTED:.1f} hartree (rad):",
      " ".join(f"{d:.5f}" for d in shifted))

# The match for l = 0 does not carry over to l = 1.
p_phases = []
for v in depths:
    K = np.sqrt(2*(E + v))
    lam = K*spherical_jn(1, K*A, derivative=True)/spherical_jn(1, K*A)
    top = (k*spherical_jn(1, k*A, derivative=True)
           - lam*spherical_jn(1, k*A))
    bottom = (k*spherical_yn(1, k*A, derivative=True)
              - lam*spherical_yn(1, k*A))
    p_phases.append(np.arctan(top/bottom) % PI)
    p_solution = Radial(v, E, l=1)
    assert abs(p_solution.D - 1/A - lam) < 1e-6
    assert phase_gap(p_phases[-1], fitted_phase(p_solution, E, 1)) < 1e-6
assert phase_gap(p_phases[0], p_phases[1]) > 0.01
print(f"l = 1 phase shifts modulo pi at E = {E:.1f} hartree (rad):",
      " ".join(f"{d:.5f}" for d in p_phases))

# Wells matched at one energy hold different numbers of bound levels.
counts = []
for n, v in enumerate(depths):
    levels, check = bound_levels(v), grid_levels(v)
    assert len(levels) == len(check)
    assert np.allclose(levels, check, atol=2e-3)  # grid error of order h^2
    counts.append(len(levels))
    print(f"bound s levels, well with {n} inner nodes (hartree):",
          " ".join(f"{e:.4f}" for e in levels))
assert len(set(counts)) == len(counts)
print("tests ok")
```

Printed output:

```
well radius a = 2.0 bohr, energy E = 0.50 hartree
outer wave number k = 1.0000 1/bohr
target D(a) = -4.36726 1/bohr, a*D(a) = -8.73453
WELL with 0 inner nodes: V0 = 0.50000 hartree = 13.606 eV
  K = 1.41421 1/bohr, K*a = 2.82843 rad
  node radii (bohr): none
  D(a) by integration = -4.36726 1/bohr
  phase shift modulo pi: formula 0.91650, from outer wave 0.91650 rad
  accumulated phase shift = 0.91650 rad
  inner norm N = 11.6283 bohr, dD/dE = -23.257 1/(bohr hartree)
  u(r)/u(a) at r = 0.5 1 1.5 3 5 bohr: 2.1087 3.2063 2.7664 -3.1346 -1.6063
WELL with 1 inner nodes: V0 = 3.56784 hartree = 97.086 eV
  K = 2.85231 1/bohr, K*a = 5.70463 rad
  node radii (bohr): 1.1014
  D(a) by integration = -4.36726 1/bohr
  phase shift modulo pi: formula 0.91650, from outer wave 0.91650 rad
  accumulated phase shift = 4.05809 rad
  inner norm N = 3.6128 bohr, dD/dE = -7.226 1/(bohr hartree)
  u(r)/u(a) at r = 0.5 1 1.5 3 5 bohr: -1.8097 -0.5217 1.6593 -3.1346 -1.6063
WELL with 2 inner nodes: V0 = 8.84105 hartree = 240.577 eV
  K = 4.32228 1/bohr, K*a = 8.64456 rad
  node radii (bohr): 0.7268 1.4537
  D(a) by integration = -4.36726 1/bohr
  phase shift modulo pi: formula 0.91650, from outer wave 0.91650 rad
  accumulated phase shift = 7.19968 rad
  inner norm N = 2.1378 bohr, dD/dE = -4.276 1/(bohr hartree)
  u(r)/u(a) at r = 0.5 1 1.5 3 5 bohr: 1.1810 -1.3148 0.2828 -3.1346 -1.6063
largest differences of u(r)/u(a) from the nodeless well:
  outside, matched wells: below 1e-5 is True
  inside, smaller of the two matched wells: 4.383
  control V0 = 1.0 hartree: D(a) = 5.1830 1/bohr, outside 9.550
phase shifts modulo pi at E = 0.6 hartree (rad): 0.82077 0.74211 0.72705
l = 1 phase shifts modulo pi at E = 0.5 hartree (rad): 0.66431 2.81034 2.47735
bound s levels, well with 0 inner nodes (hartree): -0.0509
bound s levels, well with 1 inner nodes (hartree): -2.7049 -0.3842
bound s levels, well with 2 inner nodes (hartree): -7.8597 -4.9758 -0.6029
tests ok
```
